# Importance Sampling of Rare Read Failures in Ferroelectric Memory Cells

A simulation of a ferroelectric memory cell draws 20,000 weighted samples and reports a read-failure probability of \(1.05\times10^{-7}\) with a relative standard error of 1.8%. Its largest sample carries 0.08% of the total weight, so no sample dominates. The failure probability of the same model, found by deterministic quadrature, is \(6.89\times10^{-7}\). The estimate is low by a factor of 6.6, and the weights give no sign of it.

A second simulation of the same cell does look suspicious: one sample carries 76% of the weight. These are two different faults. This note derives the weights, a sampling scheme with a provable error bound, and what the usual diagnostics can and cannot detect.

## The cell and its failure set

The cell has one transistor and one hafnia-zirconia capacitor. A plate pulse \(V_p\) is applied while the bit line, initially at zero, floats. A stored 1 switches and releases the charge \(A\Delta P\); a stored 0 does not switch. With bit-line capacitance \(C_B\) and film capacitance \(C_f=\epsilon_0\epsilon_rA/d\), charge balance reads

\[
C_BV=A\Delta P+C_f(V_p-V).
\]

Collecting the terms in \(V\) gives

\[
V=\frac{A\Delta P+C_fV_p}{C_T},\qquad C_T=C_B+C_f .
\]

A stored 0 therefore produces the background \(b=C_fV_p/C_T\), and a stored 1 adds the signal \(S=A\Delta P/C_T\).

The film is 10 nm thick, with area 0.10 µm², relative permittivity 30 and switched polarization 30 µC/cm². Then \(C_f=2.656\) fF and \(A\Delta P=30\) fC. With \(C_T=100\) fF and \(V_p=2.5\) V,

\[
b=\frac{2.656\times2.5}{100}\ \mathrm{V}=66.4\ \mathrm{mV},\qquad
S=\frac{30}{100}\ \mathrm{V}=300\ \mathrm{mV}.
\]

The sense amplifier compares \(V\) with \(V_r=165\) mV.

Three independent standard normal variables describe the variations: \(u_1\) for the logarithm of the switched polarization, \(u_2\) for the dielectric background and \(u_3\) for the amplifier offset. Their spreads are \(\sigma=0.15\), \(s=0.05\) and \(\sigma_o=20\) mV, and \(C_T\) is held fixed. The read margins are

\[
\begin{aligned}
m_1&=b(1+su_2)+Se^{\sigma u_1}-V_r-\sigma_ou_3,\\
m_0&=V_r+\sigma_ou_3-b(1+su_2).
\end{aligned}
\]

A negative \(m_1\) means that a stored 1 is misread; a negative \(m_0\) means that a stored 0 is misread. A cell counts as failing if either would happen. Adding the margins gives \(m_1+m_0=Se^{\sigma u_1}>0\), so both cannot be negative together, and \(p=p_1+p_0\). If the two data values are equally likely, the error probability of one read is \(p/2\).

The background and offset enter both margins through one combination,

\[
bsu_2-\sigma_ou_3=\sigma_nt,\qquad
\sigma_n=\sqrt{(bs)^2+\sigma_o^2}=20.27\ \mathrm{mV},
\]

where \(t\) is standard normal. A stored 0 fails when \(t>(V_r-b)/\sigma_n\). A stored 1 fails when \(t<-G(u_1)/\sigma_n\), with \(G(u_1)=b+Se^{\sigma u_1}-V_r\). Let \(\Phi\) be the standard normal distribution function. Then

\[
p_0=\Phi\!\left(-\frac{V_r-b}{\sigma_n}\right),\qquad
p_1=\int\frac{e^{-u_1^2/2}}{\sqrt{2\pi}}\,
\Phi\!\left(-\frac{G(u_1)}{\sigma_n}\right)du_1 .
\]

Numerical integration gives \(p_1=1.11\times10^{-7}\), and the closed form gives \(p_0=5.78\times10^{-7}\). A circuit with many variables and nonlinear margins need not allow such a reduction; here it supplies a reference for the sampling.

## Likelihood weights

Let \(\phi(u)=(2\pi)^{-D/2}e^{-|u|^2/2}\) be the nominal density in \(D\) variables, \(F\) the failure set and \(1_F\) its indicator. For a sampling density \(q\) that is positive wherever \(\phi1_F\) is positive,

\[
p=\int1_F\phi\,du=\int1_F\frac{\phi}{q}\,q\,du=E_q[y],\qquad
y=w1_F,\quad w=\frac{\phi}{q}.
\]

The average \(\hat p=N^{-1}\sum_iy_i\) over samples from \(q\) is therefore unbiased. If \(q\) is the nominal density moved to the centre \(\mu\), then

\[
w=\exp\!\left[-\tfrac12|u|^2+\tfrac12|u-\mu|^2\right]
=\exp\!\left[-\mu\cdot u+\tfrac12|\mu|^2\right].
\]

For a mixture of such densities with shares \(\alpha_k\) summing to one,

\[
w(u)=\left[\sum_k\alpha_k
\exp\!\left(\mu_k\cdot u-\tfrac12|\mu_k|^2\right)\right]^{-1}.
\]

The denominator contains every component, whichever one produced the sample.

## A mixture with a bounded weight

Suppose \(F\) is a union of convex sets \(F_k\), none containing the origin. Let \(\mu_k\) be the point of the closure of \(F_k\) nearest the origin, at distance \(\beta_k>0\). For \(v\) in \(F_k\), the segment from \(\mu_k\) to \(v\) stays in the closure, so for \(0<h\le1\)

\[
|\mu_k+h(v-\mu_k)|^2\ge\beta_k^2
\;\Rightarrow\;
2\mu_k\cdot(v-\mu_k)+h|v-\mu_k|^2\ge0 .
\]

The second form follows by expanding the square, cancelling \(\beta_k^2\) and dividing by \(h\). Letting \(h\to0\) gives \(\mu_k\cdot v\ge\beta_k^2\): the whole set lies beyond its tangent plane at \(\mu_k\).

Centre the mixture on these points. On \(F_k\), keeping one term of the positive sum gives

\[
w\le\frac{1}{\alpha_ke^{\beta_k^2-\beta_k^2/2}}
=\frac{e^{-\beta_k^2/2}}{\alpha_k}.
\]

If the largest of these bounds is \(M\), then \(\alpha_k\ge e^{-\beta_k^2/2}/M\) for every \(k\). Summing over \(k\) gives \(M\ge\sum_ke^{-\beta_k^2/2}\). Equality is reached with

\[
\alpha_k=\frac{e^{-\beta_k^2/2}}{W},\qquad
W=\sum_ke^{-\beta_k^2/2},\qquad w\le W\ \text{on }F .
\]

These shares minimize this bound, though not necessarily the variance. The variance follows from

\[
E_q[y^2]=\int_Fw^2q\,du=\int_Fw\phi\,du\le Wp,
\]

\[
\frac{\operatorname{Var}(\hat p)}{p^2}
=\frac1N\left(\frac{E_q[y^2]}{p^2}-1\right)
\le\frac1N\left(\frac Wp-1\right).
\]

The cell meets the conditions. The margin \(m_1\) is a linear function plus a convex exponential, so the set where it is negative is convex. The margin \(m_0\) is linear, so its failure set is a half-space. Constrained minimization of \(|u|^2\) gives

\[
\mu_1=(-3.99,-0.54,3.23),\qquad \mu_0=(0,0.80,-4.80),
\]

at distances \(\beta_1=5.159\) and \(\beta_0=4.863\). The likeliest stored-1 failure combines weak polarization with an adverse offset. The two exponentials are \(1.66\times10^{-6}\) and \(7.32\times10^{-6}\), so \(W=8.98\times10^{-6}\), the shares are 0.185 and 0.815, and \(W/p=13.0\). For \(N=20{,}000\) the relative error is at most \(\sqrt{12.04/20000}=2.5\%\). Quadrature of the second moment gives 1.7%.

## Pseudocode

```text
input: margin functions m[k], sample number N
for each failure mode k:
    mu[k] = nearest point to the origin with m[k](u) = 0
    b2[k] = |mu[k]|^2
logW = logsumexp_k(-b2[k]/2)
log_alpha[k] = -b2[k]/2 - logW
s1 = s2 = largest = 0
repeat N times:
    choose k with probability exp(log_alpha[k])
    u = mu[k] + standard normal vector
    if any m[j](u) < 0:
        logw = -logsumexp_j(log_alpha[j] + mu[j].u - b2[j]/2)
        r = exp(logw - logW)          # r = w/W
        s1 += r;  s2 += r*r;  largest = max(largest, r)
        record which mode failed
if s1 == 0: report that no failure was seen, and stop
p_hat    = exp(logW) * s1/N
n_eff    = s1*s1/s2
share    = largest/s1
rel_err  = sqrt(1/n_eff - 1/N)
```

## Cost and numerical stability

Sampling takes \(N\) evaluations of the margins. In a circuit study each requires transient simulations of both stored values, and the searches for the nearest points add their own. The weights cost of order \(KD\) operations per failing sample for \(K\) modes. Only running sums need be stored.

The required \(N\) can be estimated for one half-space at distance \(\beta\), sampled from its nearest point. For any single shift,

\[
\frac{\phi^2}{q}=\phi\,e^{-\mu\cdot u+|\mu|^2/2}
=\frac{e^{|\mu|^2}}{(2\pi)^{D/2}}e^{-|u+\mu|^2/2},
\]

because \(-\tfrac12|u|^2-\mu\cdot u+\tfrac12|\mu|^2=-\tfrac12|u+\mu|^2+|\mu|^2\). Hence

\[
E_q[y^2]=e^{|\mu|^2}\,P(z-\mu\in F),\qquad z\ \text{standard normal}.
\]

The second moment is set by how probable failure looks from the opposite centre \(-\mu\). The half-space is a distance \(2\beta\) from there. With the large-\(x\) form \(\Phi(-x)\simeq e^{-x^2/2}/(x\sqrt{2\pi})\),

\[
\frac{E_q[y^2]}{p^2}=\frac{e^{\beta^2}\Phi(-2\beta)}{\Phi(-\beta)^2}
\simeq\frac{e^{-\beta^2}}{2\beta\sqrt{2\pi}}\;2\pi\beta^2e^{\beta^2}
=\frac{\beta\sqrt{2\pi}}2 .
\]

The cost thus grows in proportion to \(\beta\), while plain sampling needs a number proportional to \(1/p\). At \(\beta=5\) this form gives 6.3 and the exact ratio is 6.7, so a 10% error takes about \(5.7/0.01=570\) samples. The mixture in the example needs 561; plain sampling needs \(1.45\times10^8\).

Weights should be formed from logarithms. Without scaling, \(y^2\) is of order \(e^{-\beta^2}\) and leaves the normal double-precision range when \(\beta^2\) exceeds about 708. Accumulating \(w/W\) removes the common small factor. Under the stated conditions the ratio never exceeds one, and for a half-space it is of order one where most of the failure probability lies.

## What the weights can reveal

Let \(f_i=y_i/\sum_jy_j\) be the share of sample \(i\), \(f\) the largest share, and \(n_{\rm eff}=1/\sum_if_i^2\). The squared relative error computed from the sample is

\[
r^2=\frac{N^{-1}\sum_iy_i^2-\hat p^2}{N\hat p^2}
=\frac{\sum_iy_i^2}{(\sum_iy_i)^2}-\frac1N
=\frac1{n_{\rm eff}}-\frac1N .
\]

The sum of squared shares contains \(f^2\), and each \(f_i^2\) is at most \(ff_i\). Since the shares sum to one,

\[
f^2\le\frac1{n_{\rm eff}}\le f .
\]

A dominant sample that has been drawn therefore raises the reported error. A small reported error can still be false, if important samples have not been drawn. There is also a ceiling: \(n_{\rm eff}\ge1\), so \(r\) stays below 1 however large the true relative error is.

Three proposals were run 200 times each with 20,000 samples. The first is the mixture. The second is centred on \(\mu_1\) alone. The third moves the polarization alone, to the point where the mean stored-1 level equals the reference:

\[
u_1=\frac1{0.15}\ln\frac{165-66.4}{300}=-7.42 .
\]

The first two target \(p\). The third targets \(p_1\), which separates bad weights from a missing mode. Except for coverage, the entries are medians over runs.

| | Mixture | \(\mu_1\) alone | Polarization |
|---|---:|---:|---:|
| Estimate/truth | 1.00 | 0.16 | 0.18 |
| Reported error | 1.7% | 1.7% | 51% |
| \(n_{\rm eff}\) | 3030 | 2843 | 3.9 |
| Largest share | 0.0006 | 0.0007 | 0.44 |
| 95% interval covers truth | 92.5% | 0% | 27% |

The mixture's coverage is consistent with 95%: for 200 runs the binomial standard error is \(\sqrt{0.95\times0.05/200}=1.5\%\).

## Failure mode 1: a few dominant samples

The polarization shift puts its centre on the failure boundary, but not at the likeliest failure. In the plane of \((u_1,t)\), the point \(\mu_1\) has coordinates \((-3.99,-3.27)\). Its distance from the proposal centre is

\[
\sqrt{(7.42-3.99)^2+3.27^2}=4.7
\]

standard deviations. Samples seldom reach the region that holds most of \(p_1\), and those that do carry large weights.

In the first run the estimate was \(1.95\times10^{-7}\), above the truth, with \(n_{\rm eff}=1.7\) and a largest share of 0.758. Setting that one contribution to zero, with \(N\) unchanged, would leave \(0.47\times10^{-7}\). The median run is low by a factor of 5.5. An unbiased estimator can be low in most runs if rare runs are very high.

Quadrature of the second moment gives a true relative standard error of about 210, that is, a standard error 210 times \(p_1\), against the median reported value of 0.51. About 96% of that second moment comes from failures with \(u_1>-3\), which hold only 2% of \(p_1\) and lie still farther from the proposal centre. A 10% error would take \(9.1\times10^{10}\) samples. Plain sampling of \(p_1\) needs \(1/(0.01p_1)=9.0\times10^8\), so this shift is about 100 times worse than no shift.

The failing samples also indicate a repair. The density \(q_*=\phi1_F/p\) would give the constant weight \(p\) and zero variance, but it contains the unknown \(p\). Among shifted normals, the one with the smallest relative entropy \(E_*[\ln(q_*/q)]\) minimizes \(\tfrac12E_*|u-\mu|^2\), apart from terms independent of \(\mu\). Setting the gradient to zero gives

\[
\mu=E_*[u]=\frac{E_q[yu]}{E_q[y]}
\approx\frac{\sum_iy_iu_i}{\sum_iy_i}.
\]

Starting from the polarization shift, five updates moved the centre by 3.21, 1.60, 0.07, 0.02 and 0.01 standard deviations. A fresh set of samples then gave \(p_1=1.11\times10^{-7}\) with a reported error of 1.7%, in agreement with quadrature. The final samples must be fresh so that the centre does not depend on them. The update is undefined if no sample fails. With several modes it should be applied to each separately, since a common mean can fall between them.

## Failure mode 2: a mode that is never visited

The proposal centred on \(\mu_1\) samples stored-1 failures well. Stored-0 failures need the opposite offset. Along the unit vector \(n_0=\mu_0/\beta_0\), the centre has the coordinate \(n_0\cdot\mu_1=-3.27\), and failure begins at 4.86. The chance that a sample reaches it is

\[
q_0=\Phi[-(4.86+3.27)]=2.1\times10^{-16}.
\]

No such failure occurred in the four million samples of the 200 runs. Formally \(q\) is positive everywhere and the estimator is unbiased, but 84% of its expectation rests on events of probability \(q_0\). Their mean weight would be \(p_0/q_0=2.8\times10^9\). Every run in practice estimates \(p_1\), and does so precisely. A large \(n_{\rm eff}\) describes only the samples that were drawn; it says nothing about failures that were not visited.

A proved weight bound says more. For a region \(B\subset F\) chosen before sampling, with nominal probability \(p_B\) and proposal probability \(q_B\),

\[
p_B=\int_Bwq\,du\le Wq_B .
\]

The chance that all \(N\) samples miss it is therefore

\[
(1-q_B)^N\le e^{-Nq_B}\le e^{-Np_B/W}.
\]

If \(p_B>W\ln(20)/N\), this chance is below 5%. For the mixture the threshold is \(13.0\times3.00/20000=0.20\%\) of \(p\). The statement concerns one preselected region, not one chosen after seeing where the samples fell.

The bound can be loose. Take for \(B\) the stored-0 failures at least 1.5 standard deviations beyond their boundary. Groups of 30 mixture samples missed it in 18.5% of cases; the exact expression gives 18.7%, and the last bound 99.97%. Weights this deep in the failure set are far below \(W\).

The guarantee derived here assumes that every mode is known and that each \(F_k\) is convex in the chosen coordinates. If that is unproved, a component at the origin with share \(\alpha_n\) gives \(q\ge\alpha_n\phi\), hence \(w\le1/\alpha_n\) everywhere. This is safe but weak. With \(\alpha_n=0.1\) and \(N=20{,}000\), the 5% threshold for unseen probability is \(3.00/(0.1\times20000)=1.5\times10^{-3}\), far above the \(p\) sought. Searches for each kind of misread, from several starting points, remain necessary; they can find modes but cannot prove that none is left.

## Model error and the real device

The film thickness, permittivity, polarization and fields are rough typical values for hafnia-zirconia capacitors. The area is large for a dense memory, and the spreads are round choices, not measurements. For \(2^{20}\) cells the model predicts 0.72 failing cells on average. Sharing one amplifier among many cells leaves this mean unchanged but correlates their failures.

The result depends strongly on the assumed tails, first on the shape of the polarization distribution. At \(u_1=-3.99\) the lognormal law leaves \(e^{-0.60}=55\%\) of the median polarization. A Gaussian law with the same median and a relative standard deviation of 0.15 leaves \(1-0.60=40\%\). Repeating the quadrature with the Gaussian law multiplies \(p_1\) by about 200 and the total \(p\) by about 33. The offset tail, on which \(p_0\) and hence 84% of \(p\) rest, is also sensitive: an offset spread of 22 mV instead of 20 mV multiplies \(p\) by 7.2, and a Student-\(t\) law with 30 degrees of freedom and the same spread for the combined noise multiplies \(p_0\) by about 18. A sampling error of 1.7% says nothing about this uncertainty, which calls for data on both tails.

The other changes were made one at a time. A 5% loss of the polarization switched by a stored 1 multiplies \(p_1\) by 4.0. The model gives a stored 0 no switched charge at all; if retention loss made it release 1% of \(A\Delta P\), or 3 mV, \(p_0\) would about double. Lowering the reference by 5 mV multiplies \(p\) by 2.9. A 2% spread in total bit-line capacitance, applied to both mean levels, multiplies it by 1.10. Thermal noise \(\sqrt{k_BT/C_T}\) at 358 K is 0.22 mV and changes \(p\) by about 0.1%.

In a nominal stored-1 read the film field is at most 2.50 MV/cm and ends at 2.13 MV/cm, below a rough breakdown field of 4 MV/cm. This comparison does not address wear over many cycles. A Merz law with rough parameters, \(10\ \mathrm{ps}\times\exp(10/2.13)\), gives a characteristic switching time of 1.1 ns at the final field, short against a 20 ns pulse. Both parameters are assumed, and the conclusion is fragile: a prefactor of 100 ps gives 11 ns, and single-exponential kinetics would then leave about 10% unswitched and multiply \(p_1\) by about 15. Complete switching within the pulse must be checked against measured kinetics; slow regions would act as lost polarization. An assumed leakage of 0.01 A/cm², taken to include tunnelling, passes about \(7\times10^{-6}\) of the switched charge during the pulse.

A reported failure probability should therefore carry its sampling error, \(n_{\rm eff}\), the largest share, the failure count in each mode, the basis of any weight bound, and its sensitivity to the assumed tails.
